# Why the ideal planar exciton is bound four times as strongly

**Q:** You say that squeezing an exciton into a plane multiplies its binding energy by a fixed number. Before you name the number, tell me what is held fixed. And in two dimensions, isn't the Coulomb potential a logarithm?

**A:** The logarithm belongs to a world in which the electric field is also confined to the plane. In a quantum well only the motion of the carriers is confined. The field still spreads through a three-dimensional dielectric, so the attraction remains \(-e^2/(4\pi\varepsilon_0\varepsilon r)\).

I compare two systems with the same dielectric constant \(\varepsilon\) and the same isotropic, parabolic masses \(m_e\) and \(m_h\). In one the pair moves in space, in the other in a plane of zero thickness. Exchange and the crystal's atomic structure are left out. Binding energy means the energy needed to turn the exciton at rest into a free electron and hole at rest. In a well, the free pair already includes both confinement energies.

**Q:** There are two particles. How do you get down to one?

**A:** Let \(M=m_e+m_h\), \(\mathbf R=(m_e\mathbf r_e+m_h\mathbf r_h)/M\) and \(\mathbf r=\mathbf r_e-\mathbf r_h\). The chain rule gives

\[
\nabla_e=\frac{m_e}{M}\nabla_R+\nabla_r,\qquad
\nabla_h=\frac{m_h}{M}\nabla_R-\nabla_r .
\]

Square each, divide by its mass and add. The cross terms are \(+2\nabla_R\cdot\nabla_r/M\) and \(-2\nabla_R\cdot\nabla_r/M\), which cancel:

\[
\frac{\nabla_e^2}{m_e}+\frac{\nabla_h^2}{m_h}
=\frac{\nabla_R^2}{M}+\frac{\nabla_r^2}{\mu},\qquad
\frac1\mu=\frac1{m_e}+\frac1{m_h}.
\]

The attraction depends on \(r\) alone, so the centre of mass moves freely and can be put at rest. Now define

\[
a=\frac{4\pi\varepsilon_0\varepsilon\hbar^2}{\mu e^2},\qquad
\mathrm{Ry}=\frac{\hbar^2}{2\mu a^2}.
\]

The definition of \(a\) gives \(e^2/(4\pi\varepsilon_0\varepsilon a)=\hbar^2/(\mu a^2)=2\,\mathrm{Ry}\). With lengths in \(a\) and energies in Ry, the relative Hamiltonian is therefore

\[
H=-\nabla^2-\frac2r
\]

in the plane and in space alike. Only the number of dimensions \(D\) in \(\nabla^2\) differs.

**Q:** I can guess an exponential and adjust it until it solves the equation. That gives an eigenstate. How do you know that nothing lies below it?

**A:** By completing a square, which bounds the energy of every state. Let \(\hat{\mathbf r}=\mathbf r/r\) and \(\kappa>0\). Since \(\psi^*\nabla\psi+\psi\nabla\psi^*=\nabla|\psi|^2\),

\[
|\nabla\psi+\kappa\hat{\mathbf r}\psi|^2
=|\nabla\psi|^2+\kappa^2|\psi|^2+\kappa\,\hat{\mathbf r}\cdot\nabla|\psi|^2 .
\]

Integrate the last term by parts. The divergence it needs is

\[
\nabla\cdot\frac{\mathbf r}{r}=\frac Dr-\frac{\mathbf r\cdot\mathbf r}{r^3}=\frac{D-1}{r}.
\]

For normalized \(\psi\) this gives

\[
\int|\nabla\psi+\kappa\hat{\mathbf r}\psi|^2
=\int|\nabla\psi|^2+\kappa^2-\kappa(D-1)\int\frac{|\psi|^2}{r}.
\]

**Q:** The unit vector \(\hat{\mathbf r}\) has no direction at the origin. Have you lost a surface term there?

**A:** Cut out a small ball of radius \(\delta\). Its surface contributes at most a constant times \(\delta^{D-1}|\psi|^2\), which vanishes as \(\delta\to0\) for \(D=2\) and \(D=3\) when \(\psi\) is bounded. States of finite kinetic energy can be approximated by such functions, so the inequality below extends to them. The surface at infinity vanishes for a localized state.

Now choose \(\kappa(D-1)=2\), so that the last term is the actual attraction. Rearranging,

\[
\langle H\rangle=-\kappa^2+\int|\nabla\psi+\kappa\hat{\mathbf r}\psi|^2\ \ge\ -\kappa^2,
\qquad \kappa=\frac{2}{D-1}.
\]

The bound is reached if and only if \(\nabla\psi=-\kappa\hat{\mathbf r}\psi\). Then \(\psi\) has no angular variation and its radial slope is \(-\kappa\psi\), so \(\psi=Ce^{-\kappa r}\). This function is normalizable, so it is the ground state, and it is unique up to a constant factor. Its binding energy is

\[
E_b=\frac{4}{(D-1)^2}\,\mathrm{Ry},\qquad
E_b^{3D}=\mathrm{Ry},\qquad E_b^{2D}=4\,\mathrm{Ry}.
\]

The factor is four.

As a separate check, \(H\) was diagonalized in a set of Gaussians, none of which has the exponential form. The bindings came out as 4.0000 Ry in the plane and 1.0000 Ry in space.

**Q:** The algebra is fine, but I don't see why a plane should help. The force law has not changed.

**A:** Take \(e^{-\kappa r}\) with the same \(\kappa\) in both cases. Since \(|\nabla\psi|^2=\kappa^2|\psi|^2\), the kinetic energy is \(\kappa^2\) in any dimension. The mean attraction differs, because the volume element \(r^{D-1}dr\) gives less weight to large distances in the plane:

\[
\Big\langle\frac1r\Big\rangle
=\frac{\int_0^\infty r^{D-2}e^{-2\kappa r}dr}{\int_0^\infty r^{D-1}e^{-2\kappa r}dr}
=\frac{2\kappa}{D-1}.
\]

This is \(\kappa\) in space and \(2\kappa\) in the plane. The energies to be minimized are

\[
E_{3D}(\kappa)=\kappa^2-2\kappa,\qquad E_{2D}(\kappa)=\kappa^2-4\kappa ,
\]

with minima \(-1\) at \(\kappa=1\) and \(-4\) at \(\kappa=2\). At equal decay length the plane doubles the attraction. The pair then contracts until its decay constant has doubled too, and the product of the two changes is four.

The mean separation follows from the same kind of integral:

\[
\langle r\rangle=\frac{\int_0^\infty r^{D}e^{-2\kappa r}dr}{\int_0^\infty r^{D-1}e^{-2\kappa r}dr}=\frac{D}{2\kappa}.
\]

It is \(3a/2\) in space and \(a/2\) in the plane, a contraction by a factor of three.

**Q:** No well has zero thickness. Does your number survive in a real layer, or is it a curiosity of the limit?

**A:** It survives as a ceiling. Let \(\rho\) be the in-plane separation and \(z=z_e-z_h\) the separation across the layer. Let \(E_e\) and \(E_h\) be the lowest confinement energies. Keep the same \(\varepsilon\) everywhere and the same in-plane \(\mu\). Because

\[
\frac{1}{\sqrt{\rho^2+z^2}}\le\frac1\rho ,
\]

replacing the true attraction by the planar one can only lower the energy. For each pair of positions \(z_e,z_h\) the planar inequality then applies to the dependence on \(\rho\). The total energy is at least \(E_e+E_h-4\), so under these conditions no well binds the exciton by more than 4 Ry.

**Q:** A ceiling can hang far above the floor. Show me that a thin layer actually approaches it.

**A:** Use a trial state: the two lowest subband functions multiplied by the planar ground state \(\phi\). The normalization integral \(2\pi\int_0^\infty\rho\,e^{-4\rho}d\rho=\pi/8\) gives \(|\phi|^2=(8/\pi)e^{-4\rho}\). The trial energy, measured from \(E_e+E_h\), is

\[
-4+2\Big\langle\frac1\rho-\frac1{\sqrt{\rho^2+z^2}}\Big\rangle .
\]

The bracket is positive, so replacing \(e^{-4\rho}\) by 1 can only increase its average. At fixed \(z\) that average is at most

\[
\frac8\pi\,2\pi\int_0^\infty\Big(1-\frac{\rho}{\sqrt{\rho^2+z^2}}\Big)d\rho
=16\Big[\rho-\sqrt{\rho^2+z^2}\Big]_0^\infty=16|z| .
\]

A trial energy is never below the true one. With lengths restored,

\[
4-32\,\frac{\langle|z|\rangle}{a}\ \le\ \frac{E_b}{\mathrm{Ry}}\ \le\ 4 .
\]

When \(\langle|z|\rangle/a\to0\), both sides meet at four. That is the precise meaning of the ideal limit.

**Q:** How does \(\langle|z|\rangle\) depend on the width \(L\)?

**A:** For impenetrable walls, put \(u=z_e/L\) between 0 and 1. The density is \(2\sin^2\pi u=1-\cos2\pi u\), and its cumulative distribution is \(F=u-\sin(2\pi u)/2\pi\). The hole has the same distribution. A point \(u\) lies between the two carriers with probability \(2F(1-F)\), and integrating over all points gives their mean distance:

\[
\frac{\langle|z|\rangle}{L}=2\int_0^1(F-F^2)\,du .
\]

The first integral is \(\int F\,du=\tfrac12\). For the second, use \(\int_0^1u\sin2\pi u\,du=-1/2\pi\) and \(\int_0^1\sin^2 2\pi u\,du=\tfrac12\):

\[
\int_0^1F^2du=\frac13+\frac1{2\pi^2}+\frac1{8\pi^2}=\frac13+\frac5{8\pi^2}.
\]

Hence

\[
\frac{\langle|z|\rangle}{L}=\frac13-\frac{5}{4\pi^2}=0.2067 .
\]

The guaranteed binding is about \((4-6.6\,L/a)\) Ry, so the shortfall from four is at most linear in \(L/a\), though the coefficient is large. At \(L/a=0.10\) the lower bound is 3.339 Ry. A numerical solution for the in-plane motion, still with one subband per carrier, gives 3.522 Ry. A layer ten times thinner than the Bohr radius has already lost about 12% of the ideal binding.

**Q:** Put in numbers for a well that someone might grow.

**A:** Take a GaAs-like well between AlGaAs-like barriers, with rough typical parameters: \(m_e=0.067\,m_0\), \(\varepsilon=12.9\) (a room-temperature value; about 12.4 at low temperature, which would raise Ry by 8%), and barriers of 0.24 eV for the electron and 0.13 eV for the hole. The masses in the barriers are taken equal to those in the well. The heavy-hole mass depends on direction. In units of \(1/m_0\), and neglecting mixing with the light hole, its inverse is \(\gamma_1-2\gamma_2\) across the layer and \(\gamma_1+\gamma_2\) in the plane, with \(\gamma_1=7.0\) and \(\gamma_2=2.1\). Averaging over one direction across and two in the plane leaves \(\gamma_1\), which I use for the bulk:

\[
\frac{m_0}{\mu}=\frac1{0.067}+7.0=21.9,\qquad \mu=0.0456\,m_0 .
\]

Scaling hydrogen's 13.6 eV by \(\mu/(m_0\varepsilon^2)\), and its radius of 0.0529 nm by \(\varepsilon m_0/\mu\), gives

\[
\mathrm{Ry}=\frac{13.6\times10^3\times0.0456}{12.9^2}\ \text{meV}=3.73\ \text{meV},
\]
\[
a=\frac{0.0529\times12.9}{0.0456}\ \text{nm}=15.0\ \text{nm}.
\]

With the same mass, the ideal planar binding is 14.9 meV, or 0.0149 eV. The mean separation falls from 22.5 nm to 7.5 nm.

**Q:** And at a finite width?

**A:** The table gives one-subband bindings with \(\mu\) and \(\varepsilon\) held at their bulk values. The gap is the smaller of the electron's and the heavy hole's distances to their own next level or to the continuum. Light-hole levels, which can lie closer in a real well, are left out of the model.

| \(L\) (nm) | hard walls (meV) | finite barriers (meV) | \(\langle\lvert z\rvert\rangle\), finite (nm) | gap, finite (meV) |
|---:|---:|---:|---:|---:|
| 1 | 13.6 | 8.3 | 2.82 | 22 |
| 2 | 12.7 | 9.5 | 1.78 | 65 |
| 4 | 11.3 | 9.7 | 1.65 | 77 |
| 6 | 10.4 | 9.2 | 1.91 | 48 |
| 10 | 9.0 | 8.3 | 2.64 | 22 |

With hard walls the binding keeps rising as the well narrows. With finite barriers it is largest at 4 nm among the widths computed, at 2.59 Ry. The column for \(\langle|z|\rangle\) shows why: in narrower wells the carriers leak into the barriers, and their mean separation across the layer grows again. At zero width there is no well left, and the exciton is three-dimensional again; in this model it binds by slightly more than 1 Ry, because the hole keeps its heavier mass across the layer. Making a real well thinner therefore does not lead to the ideal limit.

**Q:** You kept one subband. Are these the bindings of the model, or estimates?

**A:** They are lower bounds, apart from small numerical error, because omitting other subbands restricts the trial state. For the 4 nm well with finite barriers, the model's binding lies between 9.7 and 14.9 meV. I expect it to be near the lower end. By symmetry, exciting one carrier alone can mix in only states of the same parity as its lowest level, and at 4 nm these start about 100 meV higher, about ten times the binding. At 1 and 10 nm they lie closer, and the restriction matters more. In a well much wider than \(a\) it fails altogether: the product state cannot keep the electron close to the hole across the layer, whereas the true binding must return to about the bulk value.

**Q:** How does this sit beside real samples, and what else have you ignored?

**A:** Measured bindings are roughly 4 meV in bulk GaAs and roughly 10 meV in wells a few nanometres wide with AlGaAs barriers, so the parameters and the finite-width results are in the usual range for such wells. The ideal 14.9 meV lies above it, although higher barriers with a much lower dielectric constant can bring a real well to about that value. Of the corrections estimated here, the largest comes from giving up zero thickness: the finite thickness lowers the result at 4 nm by up to 5.2 meV. The in-plane hole mass also differs from the bulk average. Without heavy- and light-hole mixing it is lighter, \(m_0/(\gamma_1+\gamma_2)=0.110\,m_0\), which changes the reduced mass to \(0.0416\,m_0\), the ideal binding to 13.6 meV and the ideal ratio to 3.65; the 4 nm well then gives 9.0 meV. In a real well the mixing is not negligible: it makes the lowest heavy-hole subband heavier in the plane than the bulk average, roughly \(0.18\,m_0\) at this width, so the correction raises the binding, to about 10 meV, instead of lowering it.

The lower dielectric constant of the barriers also raises the binding. In a very thin well most of the field runs through the barrier material. With its dielectric constant of 12.0, the ideal value would be \(14.9\times(12.9/12.0)^2=17.2\) meV. The ceiling of 4 Ry thus holds for one common \(\varepsilon\). Using a static \(\varepsilon\) is itself an approximation, since the ideal binding is 0.41 of the 36 meV optical-phonon energy, which is not a very small ratio. Nonparabolic bands add a correction whose scale is the electron's confinement energy over the band gap, 0.07 at 4 nm.

**Q:** Would I see this exciton in luminescence at room temperature?

**A:** The binding does not protect it well there. The thermal energy is 25.9 meV at 300 K, above even the ideal binding, so many pairs can be ionized; the fraction also depends on their density. At 10 K it is 0.86 meV, far below the binding, and few pairs are ionized unless their density is very low.

Two more scales limit the isolated-pair picture. An in-plane field does work comparable to the ideal binding over the mean radius when

\[
F\sim\frac{14.9\ \text{meV}}{e\times7.48\ \text{nm}}\approx20\ \text{kV/cm}.
\]

Excitons begin to crowd one another near \(1/(\pi\langle r\rangle^2)\approx6\times10^{11}\ \text{cm}^{-2}\). Both are orders of magnitude, not thresholds: tunnelling can ionize the pair in weaker fields, and screening can weaken it at lower densities.

**Q:** Then can I read the binding energy from the position of the luminescence line?

**A:** Not from the line alone. In this model the photon energy is

\[
\hbar\omega=E_g+E_e+E_h-E_b ,
\]

where \(E_g\) is the band gap. In the 4 nm well the electron's confinement energy alone is 104 meV in this model (somewhat less with the heavier electron mass of a real barrier), about ten times the computed binding, so a modest error in width or barrier height can hide \(E_b\). You need the free-pair onset of the same well as well as the exciton line. If you instead insert 4 Ry for \(E_b\), the inferred free-pair onset is too high by up to 5.2 meV in this example.

## Computed values

```
Diagonalization: D, binding (Ry), mean radius (a)
  2  4.0000  0.5000
  3  1.0000  1.5000
  4  0.4444  3.0000
  5  0.2500  5.0000
Ratio of planar to bulk binding: 4.0000
Hard walls, <|z|>/L: 0.2067
Hard walls: L/a, lower bound (Ry), computed binding (Ry)
  0.01  3.934  3.938
  0.05  3.669  3.729
  0.10  3.339  3.522
Loss / linear law at L/a = 0.001: 0.992
Rough inputs, GaAs-like well:
  electron mass 0.067 m0; gamma1 7.0; gamma2 2.1
  dielectric constant: well 12.9, barrier 12.0
  barriers: electron 0.24 eV, hole 0.13 eV
  band gap 1.5 eV; optical phonon 36 meV
Hole mass (m0): bulk average 0.143, across 0.357, in plane 0.110
Reduced mass (m0): bulk 0.0456, in plane 0.0416
Bulk exciton: Ry = 3.73 meV, a = 14.97 nm
Ideal planar binding, same mass: 14.92 meV = 0.01492 eV
Mean radius: bulk 22.5 nm, planar 7.48 nm
Hard-wall width where bound guarantees 90% of 4 Ry: 0.91 nm
Well table, single subband; bindings in meV:
  L(nm) hard  finite finite/Ry in-plane-mass gap(meV) <|z|>(nm)
     1  13.63   8.29    2.22       7.80        22.3     2.82
     2  12.70   9.51    2.55       8.90        64.7     1.78
     4  11.35   9.67    2.59       9.04        76.7     1.65
     6  10.37   9.23    2.48       8.66        48.5     1.91
     8   9.61   8.75    2.35       8.22        31.8     2.26
    10   9.00   8.31    2.23       7.82        22.3     2.64
Ideal planar binding with in-plane mass: 13.61 meV, 3.65 x bulk Ry
Ideal planar binding with barrier dielectric constant: 17.24 meV
Thermal energy at 10 K: 0.86 meV
Thermal energy at 300 K: 25.85 meV
In-plane ionizing field scale: 19.9 kV/cm
Crowding density scale: 5.68e+11 cm^-2
Ideal binding / optical phonon energy: 0.41
Electron level, 4 nm well: 103.6 meV, / band gap: 0.069
Electron level, 10 nm well: 32.4 meV, / band gap: 0.022
```
